# Open-Short De-embedding of Transistors with Lumped and Distributed Access Lines: a program that tests the result

```python
"""Open-short de-embedding of a transistor admittance Y.
Fixture: Ve = A Vi + B Ii, Ie = C Vi + D Ii (outer e, inner i), Ii = Y Vi.
Results under test:
  open first  : Y_OS = A^-T Y A^-1
  short first : Y_SO = D Y D^T
Uniform lossless lines of phase theta have A = D = diag(cos theta).
All structures are simulated by nodal analysis; lines are LC ladders.
SI units are used internally; printed values carry engineering units.
"""
import numpy as np
from scipy.constants import c as light_speed
from scipy.optimize import brentq

inv = np.linalg.inv


def nodal_matrix(branches, names):
    index = {name: k for k, name in enumerate(names)}
    matrix = np.zeros((len(names), len(names)), complex)
    for a, b, y in branches:
        if a == b:
            continue
        for node in (a, b):
            if node in index:
                matrix[index[node], index[node]] += y
        if a in index and b in index:
            matrix[index[a], index[b]] -= y
            matrix[index[b], index[a]] -= y
    return matrix


def keep_first(matrix, count):
    """Eliminate all nodes after the first count (no external current)."""
    if len(matrix) == count:
        return matrix
    return matrix[:count, :count] - matrix[:count, count:] @ np.linalg.solve(
        matrix[count:, count:], matrix[count:, :count])


def measure(branches, kind, device=None):
    """Outer two-port admittance with kind = device, open or short."""
    merged = {}
    if not any("source" in (a, b) for a, b, _ in branches):
        merged["source"] = "ground"
    if kind == "short":
        merged["gate"] = merged["drain"] = "source"

    def node(name):
        while name in merged:
            name = merged[name]
        return name

    wires = [(node(a), node(b), y) for a, b, y in branches]
    others = {n for a, b, _ in wires for n in (a, b)}
    others -= {"port1", "port2", "ground"}
    names = ["port1", "port2"] + sorted(others)
    matrix = nodal_matrix(wires, names)
    if kind == "device":
        incidence = np.array([[1, 0, -1], [0, 1, -1]])
        stamp = incidence.T @ device @ incidence
        terminals = ["gate", "drain", node("source")]
        for i, a in enumerate(terminals):
            for j, b in enumerate(terminals):
                if a in names and b in names:
                    matrix[names.index(a), names.index(b)] += stamp[i, j]
    return keep_first(matrix, 2)


def three(branches, device):
    return (measure(branches, "device", device),
            measure(branches, "open"), measure(branches, "short"))


def open_short(ym, yo, ys):
    return inv(inv(ym - yo) - inv(ys - yo))


def short_open(ym, yo, ys):
    zm, zo, zs = inv(ym), inv(yo), inv(ys)
    return inv(zm - zs) - inv(zo - zs)


def line_corrected(ym, yo, ys):
    """Valid for symmetric uncoupled arms shorter than a quarter wave."""
    s = np.sqrt(1 - np.diag(yo) / np.diag(ys))
    return open_short(ym, yo, ys) / np.outer(s, s)


def mismatch(x, y):
    return np.max(np.abs(x - y)) / np.max(np.abs(y))


# Rough typical small GaN transistor and coplanar lines on SiC
gm, cgs, cgd, cds = 35e-3, 100e-15, 15e-15, 25e-15
ri, gds, delay = 5.0, 2.5e-3, 1e-12
zc, eps_sic = 50.0, 10.0
eps_eff = (1 + eps_sic) / 2
index_eff = np.sqrt(eps_eff)
len_g, len_d = 200e-6, 150e-6


def transistor(f):
    w = 2 * np.pi * f
    divider = 1 + 1j * w * ri * cgs
    feedback = 1j * w * cgd
    return np.array([
        [1j * w * cgs / divider + feedback, -feedback],
        [gm * np.exp(-1j * w * delay) / divider - feedback,
         gds + 1j * w * cds + feedback]])


def line(port, end, length, f, sections=100, resistance=0.0):
    w, dx = 2 * np.pi * f, length / sections
    series = 1 / ((resistance + 1j * w * zc * index_eff / light_speed) * dx)
    half = 0.5j * w * index_eff / (light_speed * zc) * dx
    nodes = [port] + [f"{end}{k}" for k in range(1, sections)] + [end]
    result = []
    for a, b in zip(nodes[:-1], nodes[1:]):
        result += [(a, b, series), (a, "ground", half), (b, "ground", half)]
    return result


def lines(f, sections=100, resistance=0.0, extra_gate=0.0):
    return (line("port1", "gate", len_g + extra_gate, f, sections, resistance)
            + line("port2", "drain", len_d, f, sections, resistance))


def angles(f):
    return 2 * np.pi * f * index_eff / light_speed * np.array([len_g, len_d])


def mason_gain(y):
    return abs(y[1, 0] - y[0, 1])**2 / (4 * (
        y[0, 0].real * y[1, 1].real - y[0, 1].real * y[1, 0].real))


def elements(y, f):
    """gm in mS, Cgs and Cgd in fF, Ri in ohm."""
    w = 2 * np.pi * f
    z = 1 / (y[0, 0] + y[0, 1])
    c_in = -1 / (w * z.imag)
    g = abs((y[1, 0] - y[0, 1]) * (1 + 1j * w * z.real * c_in))
    return np.array([g * 1e3, c_in * 1e15, -y[0, 1].imag / w * 1e15, z.real])


f0 = 40e9
w0 = 2 * np.pi * f0
y_true = transistor(f0)
assert np.allclose(elements(y_true, f0), [35, 100, 15, 5], rtol=1e-10)

# Lumped fixtures with both nestings, including a common source lead
pad_c = [30e-15, 25e-15, 2e-15]
lead_l = [50e-12, 45e-12, 5e-12]
lead_r = 0.5
caps = [1j * w0 * x for x in pad_c]
leads = [1 / (lead_r + 1j * w0 * x) for x in lead_l]
series_part = [("port1", "gate", leads[0]), ("port2", "drain", leads[1]),
               ("source", "ground", leads[2])]
outer_shunt = series_part + [("port1", "ground", caps[0]),
                             ("port2", "ground", caps[1]),
                             ("port1", "port2", caps[2])]
inner_shunt = series_part + [("gate", "source", caps[0]),
                             ("drain", "source", caps[1]),
                             ("gate", "drain", caps[2])]
data_outer, data_inner = three(outer_shunt, y_true), three(inner_shunt, y_true)
assert mismatch(open_short(*data_outer), y_true) < 1e-9
assert mismatch(short_open(*data_inner), y_true) < 1e-9
wrong_outer, wrong_inner = short_open(*data_outer), open_short(*data_inner)
assert mismatch(wrong_outer, y_true) > 0.02
assert mismatch(wrong_inner, y_true) > 0.02
yp = np.array([[caps[0] + caps[2], -caps[2]], [-caps[2], caps[1] + caps[2]]])
zl = [1 / x for x in leads]
zs_matrix = np.array([[zl[0] + zl[2], zl[2]], [zl[2], zl[1] + zl[2]]])
d_lumped = np.eye(2) + yp @ zs_matrix
assert mismatch(wrong_outer, d_lumped @ y_true @ d_lumped.T) < 1e-9

# Random reciprocal fixture; transfers found from its nodal voltages/currents
rng = np.random.default_rng(7)
five = ["port1", "port2", "gate", "drain", "source"]
all_nodes = five + ["ground"]
random_fixture = [(all_nodes[i], all_nodes[j],
                   0.01 * (0.2 + rng.random() + 1j * rng.normal()))
                  for i in range(6) for j in range(i)]
change = np.eye(5)
change[2, 4] = change[3, 4] = 1
four = keep_first(change.T @ nodal_matrix(random_fixture, five) @ change, 4)
voltage_transfer = -inv(four[2:, 2:]) @ four[2:, :2]
current_transfer = -four[2:, :2] @ inv(four[:2, :2])
random_data = three(random_fixture, y_true)
law_os = voltage_transfer.T @ y_true @ voltage_transfer
law_so = inv(current_transfer) @ y_true @ inv(current_transfer).T
random_os = mismatch(open_short(*random_data), law_os)
random_so = mismatch(short_open(*random_data), law_so)
assert random_os < 1e-8 and random_so < 1e-8

# Distributed lines
table = []
for f in np.array([5, 10, 20, 40, 80]) * 1e9:
    y = transistor(f)
    data = three(lines(f), y)
    raw, reverse = open_short(*data), short_open(*data)
    cosines = np.cos(angles(f))
    scale = np.outer(cosines, cosines)
    assert mismatch(raw, y / scale) < 2e-5      # ladder discretization
    assert mismatch(reverse, y * scale) < 2e-5  # ladder discretization
    assert mismatch(line_corrected(*data), y) < 1e-7
    assert mismatch(reverse * np.sqrt(raw / reverse), y) < 1e-7
    ratio = -(data[1][0, 0] / data[2][0, 0]).real
    assert abs((raw[0, 0] / y[0, 0]).real - 1 - ratio) < 1e-7
    assert abs(mason_gain(raw) / mason_gain(y) - 1) < 1e-5
    table.append((f / 1e9, np.degrees(angles(f)[0]),
                  100 * (abs(raw[0, 0] / y[0, 0]) - 1),
                  100 * (abs(raw[1, 0] / y[1, 0]) - 1),
                  100 * (abs(reverse[0, 0] / y[0, 0]) - 1)))
discretization = []
for n in (25, 50):
    f = 80e9
    y = transistor(f)
    raw = open_short(*three(lines(f, n), y))
    discretization.append(abs(raw[0, 0] / y[0, 0]
                              - 1 / np.cos(angles(f)[0])**2))
convergence = discretization[0] / discretization[1]
assert 3.9 < convergence < 4.1

base = lines(f0)
ym, yo, ys = three(base, y_true)
raw, reverse = open_short(ym, yo, ys), short_open(ym, yo, ys)
fixed = line_corrected(ym, yo, ys)
h_ratio = (raw[1, 0] / raw[0, 0]) / (y_true[1, 0] / y_true[0, 0])
cos_g, cos_d = np.cos(angles(f0))
assert abs(h_ratio - cos_g / cos_d) < 1e-5

# A lumped arm with identical standards needs no line correction
twin = []
for k, (port, end) in enumerate((("port1", "gate"), ("port2", "drain"))):
    twin += [(port, "ground", yo[k, k]), (port, end, ys[k, k] - yo[k, k])]
twin_data = three(twin, y_true)
assert mismatch(twin_data[1], yo) < 1e-9 and mismatch(twin_data[2], ys) < 1e-9
assert mismatch(open_short(*twin_data), y_true) < 1e-9
twin_bad = 100 * (abs(line_corrected(*twin_data)[0, 0] / y_true[0, 0]) - 1)
assert abs(twin_bad) > 5


def gain_excess(f, deembed):
    y = transistor(f)
    if deembed:
        y = open_short(*three(lines(f), y))
    return abs(y[1, 0] / y[0, 0]) - 1


ft_true = brentq(gain_excess, 20e9, 90e9, args=(False,), xtol=1e4)
ft_raw = brentq(gain_excess, 20e9, 90e9, args=(True,), xtol=1e4)
limits = []
for error in (0.01, 0.05, 0.10):
    f = np.arctan(np.sqrt(error)) * light_speed / (
        2 * np.pi * index_eff * len_g)
    y = transistor(f)
    observed = abs(open_short(*three(lines(f), y))[0, 0] / y[0, 0]) - 1
    assert abs(observed - error) < 1e-5
    limits.append((100 * error, f / 1e9))

# Effects outside the ideal lossless-line example
loss_r = 3000.0
lossy = three(lines(f0, resistance=loss_r), y_true)
assert mismatch(line_corrected(*lossy), y_true) < 1e-7
lossy_raw = open_short(*lossy)
loss_shift = 100 * (abs(lossy_raw[0, 0] / raw[0, 0]) - 1)
loss_gain = 100 * (mason_gain(lossy_raw) / mason_gain(y_true) - 1)
small_c, small_l, offset = 1e-15, 5e-12, 10e-6
yc, yl = 1j * w0 * small_c, 1 / (1j * w0 * small_l)
open_fringe = measure(base + [("gate", "ground", yc),
                              ("drain", "ground", yc)], "open")
short_via = measure(base + [("gate", "ground", yl),
                            ("drain", "ground", yl)], "open")
with_lead = three(base + [("source", "ground", yl)], y_true)
assert mismatch(open_short(*with_lead), raw) < 1e-7
coupled = three(base + [("gate", "drain", yc)], y_true)
moved = measure(lines(f0, extra_gate=offset), "device", y_true)
neglected = [
    ("open fringe 1 fF per end", line_corrected(ym, open_fringe, ys)),
    ("short inductance 5 pH per end", line_corrected(ym, yo, short_via)),
    ("common source lead 5 pH", line_corrected(*with_lead)),
    ("inner gate-drain coupling 1 fF", line_corrected(*coupled)),
    ("device probe shifted 10 um", line_corrected(moved, yo, ys))]
drain_v, drain_i, r_thermal, ambient = 20.0, 10e-3, 100.0, 300.0
heating = drain_v * drain_i * r_thermal
gm_heat = 100 * ((1 + heating / ambient)**-1.5 - 1)
drive_power, gate_scale = 1e-5, 1.0
drive_v = 2 * np.sqrt(2 * zc * drive_power)
drive_error = 100 * (drive_v / gate_scale)**2 / 8
substrate = 100e-6
mode_cutoff = light_speed / (4 * substrate * np.sqrt(eps_sic - 1))

print(f"device: gm {gm*1e3:.1f} mS, Cgs {cgs*1e15:.0f} fF, "
      f"Cgd {cgd*1e15:.0f} fF, Cds {cds*1e15:.0f} fF")
print(f"device: Ri {ri:.1f} ohm, gds {gds*1e3:.1f} mS, "
      f"delay {delay*1e12:.1f} ps")
print(f"lines: gate {len_g*1e6:.0f} um, drain {len_d*1e6:.0f} um, "
      f"Zc {zc:.0f} ohm, eps_eff {eps_eff:.2f}")
print(f"gate line: total C {index_eff*len_g/light_speed/zc*1e15:.2f} fF, "
      f"total L {index_eff*len_g/light_speed*zc*1e12:.2f} pH, "
      f"delay {index_eff*len_g/light_speed*1e12:.3f} ps")
print("lumped pads C1,C2,C12:", *[f"{x*1e15:.0f}" for x in pad_c], "fF")
print("lumped leads L1,L2,Lsource:", *[f"{x*1e12:.0f}" for x in lead_l],
      f"pH; R each {lead_r:.1f} ohm")
print(f"wrong order at 40 GHz, outer shunt: |Y11| error "
      f"{100*(abs(wrong_outer[0,0]/y_true[0,0])-1):.2f} %, |Y21| error "
      f"{100*(abs(wrong_outer[1,0]/y_true[1,0])-1):.2f} %")
print(f"wrong order at 40 GHz, inner shunt: |Y11| error "
      f"{100*(abs(wrong_inner[0,0]/y_true[0,0])-1):.2f} %, |Y21| error "
      f"{100*(abs(wrong_inner[1,0]/y_true[1,0])-1):.2f} %")
print(f"random fixture: law mismatch open-short {random_os:.1e}, "
      f"short-open {random_so:.1e} (relative)")
print("f GHz | gate angle deg | open-short Y11 % | Y21 % | short-open Y11 %")
for row in table:
    print("{:5.0f} | {:7.3f} | {:8.3f} | {:8.3f} | {:8.3f}".format(*row))
print(f"ladder error ratio, 25 to 50 sections: {convergence:.3f}")
print(f"40 GHz line cosines: gate {cos_g:.5f}, drain {cos_d:.5f}")
print(f"40 GHz gate standards: Im YO {yo[0,0].imag*1e3:.4f} mS, "
      f"Im YS {ys[0,0].imag*1e3:.4f} mS, "
      f"-YO/YS {-(yo[0,0]/ys[0,0]).real:.5f}")
for label, matrix in (("true", y_true), ("measured", ym), ("open-short", raw)):
    print(f"40 GHz {label}: Y11 {matrix[0,0]*1e3:.3f} mS, "
          f"Y21 {matrix[1,0]*1e3:.3f} mS")
print("40 GHz extraction: gm mS, Cgs fF, Cgd fF, Ri ohm")
for label, matrix in (("true", y_true), ("open-short", raw),
                      ("short-open", reverse), ("line-corrected", fixed)):
    print(f"  {label}:", *[f"{x:.3f}" for x in elements(matrix, f0)])
print(f"Mason gain at 40 GHz: true {mason_gain(y_true):.3f}, "
      f"open-short {mason_gain(raw):.3f}")
print(f"current-gain ratio at 40 GHz: {abs(h_ratio):.5f}")
print(f"fT: true {ft_true/1e9:.3f} GHz, open-short {ft_raw/1e9:.3f} GHz, "
      f"change {100*(ft_raw/ft_true-1):.2f} %")
for percent, f in limits:
    print(f"open-short Y11 error {percent:.0f} % reached at {f:.2f} GHz")
print(f"lumped twin: false line correction changes |Y11| by {twin_bad:.2f} %")
print(f"line loss {loss_r/1000:.1f} ohm/mm: raw |Y11| shift "
      f"{loss_shift:.3f} %, raw Mason-gain error {loss_gain:.2f} %")
print("errors after line correction at 40 GHz: Im Y11 %, |Y21| %, |Y12| %")
for label, y in neglected:
    values = (y[0, 0].imag / y_true[0, 0].imag,
              abs(y[1, 0] / y_true[1, 0]), abs(y[0, 1] / y_true[0, 1]))
    print(f"  {label}:", *[f"{100*(x-1):.2f}" for x in values])
print(f"bias {drain_v:.0f} V, {drain_i*1e3:.0f} mA, "
      f"thermal resistance {r_thermal:.0f} K/W: heating {heating:.1f} K")
print(f"gm change from {ambient:.0f} K if gm varies as T^-1.5: "
      f"{gm_heat:.2f} %")
print(f"drive {10*np.log10(drive_power/1e-3):.0f} dBm: open-gate peak "
      f"{drive_v*1e3:.1f} mV; cubic gm error about {drive_error:.3f} % "
      f"for {gate_scale:.0f} V curvature scale")
print(f"substrate {substrate*1e6:.0f} um, eps {eps_sic:.0f}: "
      f"first TE slab-mode cutoff {mode_cutoff/1e9:.1f} GHz")
print("done: every assertion held")
```

Running it gives:

```
device: gm 35.0 mS, Cgs 100 fF, Cgd 15 fF, Cds 25 fF
device: Ri 5.0 ohm, gds 2.5 mS, delay 1.0 ps
lines: gate 200 um, drain 150 um, Zc 50 ohm, eps_eff 5.50
gate line: total C 31.29 fF, total L 78.23 pH, delay 1.565 ps
lumped pads C1,C2,C12: 30 25 2 fF
lumped leads L1,L2,Lsource: 50 45 5 pH; R each 0.5 ohm
wrong order at 40 GHz, outer shunt: |Y11| error -20.31 %, |Y21| error -18.80 %
wrong order at 40 GHz, inner shunt: |Y11| error 25.50 %, |Y21| error 23.15 %
random fixture: law mismatch open-short 9.5e-15, short-open 5.9e-15 (relative)
f GHz | gate angle deg | open-short Y11 % | Y21 % | short-open Y11 %
    5 |   2.816 |    0.242 |    0.189 |   -0.241
   10 |   5.632 |    0.973 |    0.759 |   -0.963
   20 |  11.265 |    3.967 |    3.083 |   -3.816
   40 |  22.530 |   17.207 |   13.147 |  -14.681
   80 |  45.059 |  100.415 |   70.351 |  -50.103
ladder error ratio, 25 to 50 sections: 4.001
40 GHz line cosines: gate 0.92368, drain 0.95683
40 GHz gate standards: Im YO 8.2964 mS, Im YS -48.2137 mS, -YO/YS 0.17207
40 GHz true: Y11 3.109+28.512j mS, Y21 32.297-16.533j mS
40 GHz measured: Y11 7.797+98.732j mS, Y21 106.050-68.111j mS
40 GHz open-short: Y11 3.644+33.418j mS, Y21 36.543-18.706j mS
40 GHz extraction: gm mS, Cgs fF, Cgd fF, Ri ohm
  true: 35.000 100.000 15.000 5.000
  open-short: 39.598 117.807 16.972 4.222
  short-open: 30.936 84.867 13.257 5.924
  line-corrected: 35.000 100.000 15.000 5.000
Mason gain at 40 GHz: true 38.787, open-short 38.787
current-gain ratio at 40 GHz: 0.96536
fT: true 52.009 GHz, open-short 48.911 GHz, change -5.96 %
open-short Y11 error 1 % reached at 10.14 GHz
open-short Y11 error 5 % reached at 22.38 GHz
open-short Y11 error 10 % reached at 31.16 GHz
lumped twin: false line correction changes |Y11| by -14.68 %
line loss 3.0 ohm/mm: raw |Y11| shift -0.000 %, raw Mason-gain error -10.51 %
errors after line correction at 40 GHz: Im Y11 %, |Y21| %, |Y12| %
  open fringe 1 fF per end: -0.36 0.45 0.45
  short inductance 5 pH per end: -4.67 -5.52 -5.52
  common source lead 5 pH: -0.96 -0.84 -0.84
  inner gate-drain coupling 1 fF: 0.80 0.63 5.47
  device probe shifted 10 um: 4.27 2.90 2.90
bias 20 V, 10 mA, thermal resistance 100 K/W: heating 20.0 K
gm change from 300 K if gm varies as T^-1.5: -9.23 %
drive -20 dBm: open-gate peak 63.2 mV; cubic gm error about 0.050 % for 1 V curvature scale
substrate 100 um, eps 10: first TE slab-mode cutoff 249.8 GHz
done: every assertion held
```
